# The Space-Time Form of chi0 and Its Cubic Cost

## 1. Two ways to pay for the same function

A model insulating ring is put on a grid of 24 points, then doubled in length to 48 points at the same spacing. Computing its independent-electron density response by summing over pairs of orbitals takes 97,920 multiplications at the first size and 1,520,640 at the second, a factor of 15.5. A second route, through imaginary time, takes 48,384 and 359,424, a factor of 7.4. These counts are for 2 frequencies and 3 imaginary times, grids kept small for counting and not chosen for accuracy; the growth factor of the second route depends on them at these small sizes (the counts of part 9 give 6.3 with 12 times and 16 frequencies) and approaches its limit only as the ring grows. A quartic law would give 16 and a cubic law 8. Both routes use every orbital. The saving comes from the fact that in imaginary time the sum over pairs splits into a product of two single sums.

## 2. Definitions

The electrons are independent and at zero temperature, with orbitals $\varphi_p$ and energies $\varepsilon_p$. Atomic units are used, with $\hbar=1$, so $\tau$ is an inverse energy. Index $i$ denotes occupied orbitals and $a$ empty ones. The chemical potential $\mu$ lies in the gap, and $\Delta_{ia}=\varepsilon_a-\varepsilon_i>0$.

Let $K=H-\mu N$, measured from its ground-state value, so that $K|0\rangle=0$. Let $A(\tau)=e^{K\tau}Ae^{-K\tau}$ and $\delta n=n-\langle n\rangle$. With $T$ placing the later imaginary time on the left, define

$$\chi_0(r,r',i\tau)=-\langle T\,\delta n(r,\tau)\,\delta n(r',0)\rangle .$$

This function is tied to an ordinary response. Apply a potential $\delta v(r')e^{\omega t}$ with $\omega>0$. First-order perturbation theory gives a density change $e^{\omega t}\int dr'\,\chi_0(r,r',i\omega)\,\delta v(r')$ with

$$\chi_0(r,r',i\omega)=-i\int_0^\infty ds\,e^{-\omega s}\sum_n\left[m_n e^{-iE_ns}-m_n'e^{iE_ns}\right].$$

Here $E_n$ are excitation energies, $m_n=\langle0|\delta n(r)|n\rangle\langle n|\delta n(r')|0\rangle$, and $m_n'$ is the same with $r$ and $r'$ interchanged. Since $-i/(\omega+iE)=-1/(E-i\omega)$ and $i/(\omega-iE)=-1/(E+i\omega)$,

$$\chi_0(r,r',i\omega)=-\sum_n\left[\frac{m_n}{E_n-i\omega}+\frac{m'_n}{E_n+i\omega}\right]=\int_{-\infty}^{\infty}d\tau\,e^{i\omega\tau}\chi_0(r,r',i\tau).$$

The last equality holds because $\chi_0(i\tau)$ is $-\sum_n m_ne^{-E_n\tau}$ for $\tau>0$ and $-\sum_n m'_ne^{-E_n|\tau|}$ for $\tau<0$.

## 3. The product form

Take one spin channel first, and write $\psi(r)=\sum_p\varphi_p(r)c_p$. Then

$$n(r')|0\rangle=\sum_{pq}\varphi_p^*(r')\varphi_q(r')\,c_p^\dagger c_q|0\rangle .$$

If $q$ is empty, $c_q|0\rangle=0$. If $q$ is occupied and $p$ is a different occupied orbital, the result vanishes by the exclusion principle. The terms $p=q$ occupied give $\langle n(r')\rangle|0\rangle$, which $\delta n$ removes. What remains is

$$\delta n(r')|0\rangle=\sum_{ia}\varphi_a^*(r')\varphi_i(r')\,c_a^\dagger c_i|0\rangle .$$

The states $c_a^\dagger c_i|0\rangle$ are orthonormal and have $K=\Delta_{ia}$. For $\tau>0$, therefore,

$$\langle\delta n(r)e^{-K\tau}\delta n(r')\rangle=\sum_{ia}\varphi_i^*(r)\varphi_a(r)\,\varphi_a^*(r')\varphi_i(r')\,e^{-\Delta_{ia}\tau}.$$

The exponential factorizes, $e^{-\Delta_{ia}\tau}=e^{(\varepsilon_i-\mu)\tau}e^{-(\varepsilon_a-\mu)\tau}$, and so do the orbitals. Define

$$G_o(r,r',\tau)=\sum_i\varphi_i(r)\varphi_i^*(r')e^{(\varepsilon_i-\mu)\tau},$$

$$G_e(r,r',\tau)=\sum_a\varphi_a(r)\varphi_a^*(r')e^{-(\varepsilon_a-\mu)\tau}.$$

Both exponents are negative, so both functions tend to zero as $\tau$ grows. An off-diagonal element mixes terms of both signs, so it can change sign on the way and need not shrink monotonically. With $g$ equivalent spin channels, each channel responds to the potential independently and the contributions add:

$$\boxed{\chi_0(r,r',i\tau)=-g\,G_o(r',r,\tau)\,G_e(r,r',\tau),\qquad\tau>0.}$$

For negative times the ordering exchanges the two densities, which gives $\chi_0(r,r',-i\tau)=\chi_0(r',r,i\tau)$. The value of $\mu$ cancels in the product.

**The sign.** The minus sign belongs to functions defined with positive weights. The time-ordered function $G(r,r',i\tau)=-\langle T\psi(r,\tau)\psi^\dagger(r')\rangle$ equals $-G_e(r,r',\tau)$ for $\tau>0$, where an electron is added. For $\tau<0$ it equals $+G_o(r,r',|\tau|)$, because exchanging two fermion operators adds a sign. In terms of this function the same result reads $\chi_0=+g\,G(r,r',i\tau)\,G(r',r,-i\tau)$.

**The argument order.** An added electron travels from $r'$ to $r$, while $G_o$ carries the opposite order. For real orbitals $G_o$ is symmetric and the order is immaterial. In a magnetic field it matters. On a six-site ring with flux, the boxed formula agrees with a calculation in the full many-electron space to $4\times10^{-15}$, whereas the uninterchanged order gives an error of up to 0.019 in a matrix element.

## 4. Reading the product

At $\tau\to0^+$, completeness gives $G_e(r,r')=\delta(r-r')-G_o(r,r')$, so

$$\chi_0(r,r',i0^+)=-g\,G_o(r,r)\,\delta(r-r')+g\,|G_o(r,r')|^2 .$$

The first term is minus the density times a delta function. The second describes the exchange hole. At long times the transitions of smallest energy dominate, and $\chi_0$ decays as $e^{-\Delta_{\min}\tau}$ wherever their amplitude does not vanish.

Since $\int dr'\,\varphi_a^*(r')\varphi_i(r')=0$, one also has $\int dr'\,\chi_0(r,r',i\tau)=0$: a constant potential moves no charge. The diagonal of $\chi_0$ is never positive, because both $G_o(r,r)$ and $G_e(r,r)$ are sums of non-negative terms. Wherever the diagonal is nonzero, values with a positive real part must occur elsewhere.

The model ring shows this. Its lattice constant is 3 Å, with six grid points per cell, a potential $-V_0\cos(2\pi x/a)$ with $V_0=8$ eV, and two electrons per cell, so $g=2$. For 12 cells, at $\tau=0.1\ \mathrm{eV}^{-1}$, with $\mu$ at the middle of the gap and $r=0$ at a potential minimum:

| $r'$ (Å) | $G_o$ (Å⁻¹) | $G_e$ (Å⁻¹) | $\chi_0$ (Å⁻²) |
|---|---|---|---|
| 0 | 0.476 | 0.109 | −0.104 |
| 0.5 | 0.369 | 0.0073 | −0.0054 |
| 1.5 | 0.0850 | −0.0890 | +0.0151 |

The first entry is $-2\times0.476\times0.109=-0.104$, and the last is $-2\times0.0850\times(-0.0890)=+0.0151$. The positive sign comes from $G_e$, which is negative there.

## 5. Back to frequency

From here on the orbitals are real. Positive and negative times then contribute equally, with factors $e^{i\omega\tau}$ and $e^{-i\omega\tau}$, and

$$\int_0^\infty d\tau\,2\cos(\omega\tau)\,e^{-\Delta\tau}=\frac1{\Delta-i\omega}+\frac1{\Delta+i\omega}=\frac{2\Delta}{\Delta^2+\omega^2}\equiv F_\omega(\Delta).$$

This gives the sum over states

$$\chi_0(r,r',i\omega)=-g\sum_{ia}\varphi_i(r)\varphi_a(r)\,\varphi_i(r')\varphi_a(r')\,F_\omega(\Delta_{ia}).$$

The denominator ties $i$ to $a$, so this sum does not split as it stands. It does split once $F_\omega$ is written as a short sum of exponentials,

$$F_\omega(\Delta)\approx\tilde F_\omega(\Delta)=\sum_{j=1}^{N_\tau}\gamma_j(\omega)\,e^{-\Delta\tau_j},\qquad \Delta_{\min}\le\Delta\le\Delta_{\max}.$$

The weights $\gamma_j(\omega)$ are found by least squares on this energy window. They know nothing of the orbitals or of the system's length. Let $\eta$ be the largest relative error, $|\tilde F_\omega-F_\omega|\le\eta F_\omega$.

In the model the window runs from 7.82 to 64.8 eV, a ratio of 8.3, and it is the same for rings of 4, 8 and 12 cells. With 4, 8 and 12 times, spaced geometrically over a fixed range, $\eta$ is $6.5\times10^{-2}$, $6.5\times10^{-4}$ and $4.1\times10^{-5}$. These are maxima over a dense sampling of the window and over the 16 frequencies used below. The fit with 12 times is nearly singular: its weights have both signs, and the absolute values of the terms add up to as much as $5\times10^7$ times their sum. Its $\eta$ depends on the truncation of small singular values, here at $10^{-13}$ of the largest; truncation at $10^{-9}$ gives $8.9\times10^{-5}$.

## 6. The energy that uses chi0

Let the interaction strength $\lambda$ grow from 0 to 1 while a one-body potential holds the density fixed. The derivative of the energy with respect to $\lambda$ contains the mean interaction energy. Its correlation part comes from the change in $\langle\delta n(r)\delta n(r')\rangle$, which is $-\chi_\lambda$ at zero imaginary time. Writing that value as a frequency integral,

$$E_c=-\frac12\int_0^1d\lambda\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\mathrm{Tr}\,v\left[\chi_\lambda(i\omega)-\chi_0(i\omega)\right].$$

The random-phase approximation (RPA) sets $\chi_\lambda=\chi_0+\lambda\chi_0v\chi_\lambda$: each electron responds to the applied potential plus the electrostatic potential of the induced density. Exchange and correlation corrections to that potential are left out. Take $v$ positive semidefinite, as the Coulomb interaction and the model interaction below are, and let $M=-v^{1/2}\chi_0v^{1/2}$, which then has no negative eigenvalues. Then $v^{1/2}\chi_\lambda v^{1/2}=-M(1+\lambda M)^{-1}$, and

$$\int_0^1d\lambda\,\mathrm{Tr}\left[M-M(1+\lambda M)^{-1}\right]=\mathrm{Tr}\,M-\ln\det(1+M).$$

The integrand is even in $\omega$, so

$$E_c=\frac1{2\pi}\int_0^\infty d\omega\left[\ln\det(1+M)-\mathrm{Tr}\,M\right].$$

On a grid with volume element $w$, use unit vectors $u_p(k)=\sqrt w\,\varphi_p(r_k)$ and the matrix $P=-w^2\chi_0$. With $V_{kl}=v(r_k,r_l)$, the double integrals become matrix traces and $M=V^{1/2}PV^{1/2}$.

## 7. Why the number of times need not grow

Let $b_{ia}(k)=u_i(k)u_a(k)$. For any real vector $y$,

$$y^TPy=g\sum_{ia}F_\omega(\Delta_{ia})\,(y\cdot b_{ia})^2\ge0 .$$

The fitted matrix $\tilde P$ has $\tilde F_\omega$ in place of $F_\omega$. Every term carries a non-negative square, so the scalar error bound passes to the matrix:

$$(1-\eta)\,y^TPy\le y^T\tilde Py\le(1+\eta)\,y^TPy .$$

The same inequalities hold between $\tilde M$ and $M$. By the min-max principle, each ordered eigenvalue $\tilde x_k$ of $\tilde M$ lies between $(1-\eta)x_k$ and $(1+\eta)x_k$.

The energy integrand is $-\sum_kf(x_k)$ with $f(x)=x-\ln(1+x)$. This function increases, since $f'=x/(1+x)$. Its logarithmic slope is at most 2, because

$$\frac{d}{dx}\left[2f-xf'\right]=\frac{2x}{1+x}-\frac{x^2+2x}{(1+x)^2}=\frac{x^2}{(1+x)^2}\ge0,$$

and the bracket vanishes at $x=0$. Hence $xf'\le2f$. Integrating $d\ln f/d\ln x\le2$ from $x$ to $(1+\eta)x$, and from $(1-\eta)x$ to $x$, gives for $\eta<1$

$$(1-\eta)^2\le\frac{\tilde E_c}{E_c}\le(1+\eta)^2 .$$

The bound holds at each frequency, and positive quadrature weights preserve it in the sum. System size does not enter. If the window stays fixed, a fixed $N_\tau$ guarantees a fixed relative accuracy.

The number of frequencies $N_\omega$ is also taken as independent of size. That is an assumption here, supported by the numbers in the next part but not proved.

## 8. A check on the energy

For $g=2$ the frequency integral can be done in closed form. Let $K_{ia,jb}=b_{ia}^TVb_{jb}$, and let $\Delta$ also denote the diagonal matrix of transition energies. Since $\det(1+AB)=\det(1+BA)$,

$$\det(1+M)=\frac{\det\left(\omega^2+\Delta^2+4\Delta^{1/2}K\Delta^{1/2}\right)}{\det\left(\omega^2+\Delta^2\right)}=\prod_s\frac{\omega^2+\Omega_s^2}{\omega^2+\Delta_s^2},$$

where $\Omega_s^2$ are the eigenvalues of $\Delta^2+4\Delta^{1/2}K\Delta^{1/2}$. Two integrals are needed. The first, $\int_0^\infty d\omega\ln[(\omega^2+\Omega^2)/(\omega^2+\Delta^2)]=\pi(\Omega-\Delta)$, follows by differentiating with respect to $\Omega$. The second is $\int_0^\infty d\omega\,4\Delta K/(\omega^2+\Delta^2)=2\pi K$, for the trace. Together they give the plasmon formula

$$E_c=\frac12\sum_s\left(\Omega_s-\Delta_s-2K_{ss}\right),$$

which uses neither a time grid nor a frequency grid.

In the model the interaction is a Coulomb repulsion softened over 1 Å. With 12 times and 16 frequencies, the time route gives −0.1617, −0.1661 and −0.1671 eV per cell for 4, 8 and 12 cells, and the plasmon formula agrees with these values to better than one part in $10^8$. These are RPA energies of a model on a coarse grid, not exact correlation energies, and they are not converged in the spacing: with 12 and 24 points per cell the 8-cell value moves from −0.1661 to −0.1690 and −0.1696 eV.

Relative to the direct sum on the same frequencies, the time fit changes the energy by a few parts in $10^9$ or less; the figure is sensitive to small details of the nearly singular fit. The bound allows about $2\eta=8\times10^{-5}$. The bound assigns the worst error over all transitions and frequencies, with one sign, to every term, so it need not be approached. The relative error of the frequency quadrature stays below $10^{-10}$ at all three sizes.

## 9. Counting operations

Let there be $N$ grid points and equally many orbitals, $N_o+N_e=N$. Multiplications and divisions are counted. Additions are about as numerous in matrix products and do not alter the powers.

**Time route.** At each time:

- scaling the orbital columns by their exponentials costs $NN_o+NN_e=N^2$;
- the two matrix products cost $N^2N_o+N^2N_e=N^3$;
- the pointwise product costs $N^2$.

Going to $N_\omega$ frequencies combines $N_\tau$ matrices of $N^2$ elements for each frequency. In total,

$$C_{\text{time}}=N_\tau(N^3+2N^2)+N_\tau N_\omega N^2 .$$

**Direct sum.** Forming all $b_{ia}$ costs $NN_oN_e$. Each frequency then needs a scaling, $NN_oN_e$, and a matrix product, $N^2N_oN_e$:

$$C_{\text{direct}}=NN_oN_e+N_\omega N_oN_e(N^2+N).$$

When a system grows at fixed density and grid spacing, $N_o$ and $N_e$ are both proportional to $N$, and this is quartic.

**Energy.** Two matrix products form $M$. Elimination on $1+M$ gives the determinant as a product of pivots. A step with $m$ remaining rows costs $m$ divisions and $m^2$ multiplications, and

$$\sum_{m=1}^{N-1}(m+m^2)=\frac{N(N-1)}2+\frac{(N-1)N(2N-1)}6=\frac{N^3-N}3 .$$

Hence $C_{\text{energy}}=N_\omega[2N^3+(N^3-N)/3]$. The dense diagonalizations that supply the orbitals and $V^{1/2}$ are done once and are also cubic, so the whole calculation is cubic.

The figures in part 1 used 3 times and 2 frequencies. For $N=24$, with $N_o=4$ and $N_e=20$,

$$C_{\text{time}}=3(13824+1152)+6\times576=48384,$$

$$C_{\text{direct}}=24\times80+2\times80\times(576+24)=97920 .$$

Both equal the operations recorded while the algorithms ran, as do the counts at $N=48$. The growth exponents between the two sizes are 2.89 and 3.96. The first lies below 3 because the $N^2$ terms still contribute.

With 12 times and 16 frequencies the formulas give:

| $N$ | time | direct | energy |
|---|---|---|---|
| 24 | $2.9\times10^5$ | $7.7\times10^5$ | $5.2\times10^5$ |
| 72 | $5.6\times10^6$ | $6.1\times10^7$ | $1.4\times10^7$ |
| 720 | $4.6\times10^9$ | $6.0\times10^{11}$ | $1.4\times10^{10}$ |

At $N=72$ the time route makes $\chi_0$ cheaper by a factor of 10.8. Including the energy step, the gain is $(60.6+13.9)/(5.6+13.9)=3.8$. With these grids and this way of forming $M$, the energy step is then the larger cost. About six sevenths of it is the two matrix products that form $M$; the determinant alone costs $16(N^3-N)/3=2.0\times10^6$ at $N=72$. When $V$ is well conditioned, as on this grid, the products can be avoided: $\ln\det(1+M)=\ln\det(V^{-1}+P)+\ln\det V$ and $\mathrm{Tr}\,M=\sum_{kl}V_{kl}P_{lk}$. With $V$ inverted once, the step then costs about $2.4\times10^6$, less than the time route, and the gain is about 7.8. These are operation counts; running times also depend on memory traffic and on how well each operation is implemented.

## 10. Where the argument stops

**Closing gap.** If $\Delta_{\min}$ tends to zero as the system grows, as in a metal, the window widens and the guarantee of a fixed $N_\tau$ is lost. The product form still holds for any finite system with a gap, but the cost then includes the growth of $N_\tau$, and $N_\omega$ can no longer be assumed fixed either.

**Refining the grid.** Adding points to a fixed system is a different limit. $N_o$ stays constant, so the direct sum, of order $N^2N_oN_e$, is itself cubic in $N$. The largest kinetic energy on the grid rises as the inverse square of the spacing, which widens the window. The gain in the power of $N$ is therefore one of system size at fixed resolution. Under refinement both routes are cubic at fixed $N_\tau$, and the counts of part 9 leave a ratio that tends to $N_\omega N_o/N_\tau$. The wider window demands more times and more frequencies alike. For 8 cells with 6, 12 and 24 points per cell, holding $\eta$ near $4\times10^{-5}$ with geometric times takes 12, 22 and 29 times, and holding the frequency error below $10^{-9}$ takes 14, 18 and 26 frequencies.

**Memory.** Keeping all times requires $N_\tau N^2$ numbers. Adding each time's contribution to the frequency matrices as it is produced requires $N_\omega N^2$ instead. Both are quadratic in $N$.

## Table of computed values

```
Flux ring: error of chi0(i tau) against Fock space 3.8e-15
Flux ring: error with wrong argument order 0.019
Flux ring: error of frequency response 7.8e-15 1/Ha
Lattice constant 3.0 angstrom
Grid spacing 0.5 angstrom
Potential amplitude 8.0 eV
Interaction softening 1.0 angstrom
Smallest transition energy 7.8208 eV
Largest transition energy 64.7682 eV
Ratio largest/smallest 8.282
12-cell ring, imaginary time tau = 0.1 1/eV, r = 0:
 r' = 0.0 angstrom: G_occ 0.47636 1/angstrom, G_emp 0.10921 1/angstrom
   chi0 = -2 G_occ G_emp = -0.10404 1/angstrom^2
 r' = 0.5 angstrom: G_occ 0.36944 1/angstrom, G_emp 0.00729 1/angstrom
   chi0 = -2 G_occ G_emp = -0.00539 1/angstrom^2
 r' = 1.5 angstrom: G_occ 0.08498 1/angstrom, G_emp -0.08899 1/angstrom
   chi0 = -2 G_occ G_emp = 0.01512 1/angstrom^2
Time points 12, frequency points 16
Largest relative fit error, 4 times: 6.48e-02
Largest relative fit error, 8 times: 6.49e-04
Largest relative fit error, 12 times: 4.07e-05
4 cells, N = 24: RPA energy per cell -0.161700 eV (time route)
   plasmon formula -0.161700 eV per cell
   relative error from time fit 2.9e-09, from frequencies 1.7e-11
8 cells, N = 48: RPA energy per cell -0.166147 eV (time route)
   plasmon formula -0.166147 eV per cell
   relative error from time fit 2.3e-09, from frequencies 5.1e-11
12 cells, N = 72: RPA energy per cell -0.167055 eV (time route)
   plasmon formula -0.167055 eV per cell
   relative error from time fit 2.3e-09, from frequencies 4.2e-11
Counted run: 3 times, 2 frequencies
 N = 24: operations time 48384, direct 97920, energy 64496
 N = 48: operations time 359424, direct 1520640, energy 516064
 Growth exponent N 24 to 48: time 2.893, direct 3.957, energy 3.000
Formula counts for 12 times, 16 frequencies:
 N = 24: time 2.903e+05, direct 7.699e+05, direct/time 2.65, energy 5.160e+05
 N = 72: time 5.599e+06, direct 6.060e+07, direct/time 10.82, energy 1.393e+07
 N = 720: time 4.591e+09, direct 5.981e+11, direct/time 130.27, energy 1.393e+10
```
